# Tensile Silicon on Relaxed SiGe: Electron Well, Hole Barrier: a numerical check

```python
# RESULT UNDER TEST: a tensile Si layer on relaxed Si(1-y)Ge(y) is, at flat
# band, a well for electrons (Delta2 valleys) but a barrier for holes.
# A gate field F can nevertheless pull holes into a Si cap of thickness t.
# Symbols: e_par, e_perp = in-plane and normal strain; b = valence shear
# potential; XI_U = valley shear potential; so = spin-orbit splitting;
# SLOPE = average valence offset per unit Ge fraction; K = hbar^2/(2 m_e).
# Edges are electron energies in eV; lengths are in nm; masses in m_e.
# Material parameters are rough typical values, not fitted or measured here.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

K = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
KT = const.k * 300 / const.e
Y, WIDTH = 0.30, 6.0
C11, C12 = 166.0, 64.0
XI_U, A_GAP, B, SLOPE = 9.2, 1.7, -2.1, 0.45
G1, G2 = 4.3, 0.35
M_E = 0.92
EPS_R = 11.7


def lattice(x):
    return 0.5431 + 0.0227 * x


def spin_orbit(x):
    return 0.044 + 0.246 * x


def gap(x):
    return 1.12 - 0.43 * x + 0.20 * x**2


def strain(x, y):
    e_par = lattice(y) / lattice(x) - 1
    return np.array([e_par, e_par, -2 * C12 / C11 * e_par])


LEVI = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    LEVI[i, j, k], LEVI[i, k, j] = 1, -1
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_DOT_SIGMA = sum(np.kron(-1j * LEVI[i], PAULI[i]) for i in range(3))


def valence_matrix(eps, so, b=B, wave=0.0, axis=2):
    """p orbitals times spin, with strain and a wavevector along one axis."""
    orbital = 3 * b * (eps - eps.sum() / 3)
    curvature = np.full(3, G1 - 2 * G2)
    curvature[axis] = G1 + 4 * G2
    orbital = orbital - K * wave**2 * curvature
    return np.kron(np.diag(orbital), np.eye(2)) + so / 3 * L_DOT_SIGMA


def edges(x, y, slope=SLOPE, b=B):
    """Three valence edges (descending) and three valley edges of a layer."""
    eps, so = strain(x, y), spin_orbit(x)
    average = slope * (x - y)
    val = average + np.linalg.eigvalsh(valence_matrix(eps, so, b))[::-2]
    valleys = (average + so / 3 + gap(x) + A_GAP * eps.sum()
               + XI_U * (eps - eps.sum() / 3))
    return val, valleys


def hole_barrier(y, slope=SLOPE, b=B):
    return edges(y, y, slope, b)[0][0] - edges(0, y, slope, b)[0][0]


# Normal strain from minimum elastic energy
eps = strain(0, Y)
e_par, e_perp = eps[0], eps[2]


def elastic_energy(scaled):
    q = scaled * e_par
    return (0.5 * C11 * (2 * e_par**2 + q**2)
            + C12 * (e_par**2 + 2 * e_par * q)) / e_par**2


best = minimize_scalar(elastic_energy, bounds=(-3, 3), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x * e_par - e_perp) < 1e-6

# Closed valence and valley formulas against the matrix and the definition
for y in (0.1, 0.3, 0.6):
    s, so = strain(0, y), spin_orbit(0)
    D = 2 * B * (s[2] - s[0])
    light = -so / 6 + D / 4 + 0.5 * np.sqrt(so**2 + so * D + 2.25 * D**2)
    heavy = so / 3 - D / 2
    val, valleys = edges(0, y)
    assert np.allclose(val[:2] + SLOPE * y, [light, heavy], atol=1e-10)
    split = 2 / 3 * XI_U * (s[2] - s[0])
    assert abs(valleys[2] - valleys.mean() - split) < 1e-10

val_si, valley_si = edges(0, Y)
val_ge, valley_ge = edges(Y, Y)
dEv = val_ge[0] - val_si[0]
dEv_heavy = val_ge[0] - val_si[1]
dEc = valley_ge[2] - valley_si[2]
gap_si = valley_si[2] - val_si[0]
gap_ge = valley_ge[2] - val_ge[0]
gap_cross = valley_si[2] - val_ge[0]
assert dEv > 0 and dEc > 0 and valley_si[0] > valley_ge[0]
assert gap_cross < min(gap_si, gap_ge)
for y in np.linspace(0.05, 0.8, 16):
    assert hole_barrier(y) > 0
    assert edges(y, y)[1][2] > edges(0, y)[1][2]
control_well = edges(Y, 0)[0][0] - edges(0, 0)[0][0]
assert control_well > 0  # compressed SiGe on Si does hold holes
b_flip = brentq(lambda b: hole_barrier(Y, b=b), -10, B)
slope_flip = brentq(lambda s: hole_barrier(Y, slope=s), 0, SLOPE)

# Light-hole masses from band curvature, tested against orbital weights
so = spin_orbit(0)
vectors = np.linalg.eigh(valence_matrix(eps, so))[1][:, -2:]
weights = (abs(vectors.reshape(3, 2, 2))**2).sum(axis=(1, 2)) / 2
masses = []
for axis in (0, 2):
    q = 0.01
    top0 = np.linalg.eigvalsh(valence_matrix(eps, so))[-1]
    topq = np.linalg.eigvalsh(valence_matrix(eps, so, wave=q, axis=axis))[-1]
    inverse = (top0 - topq) / (K * q**2)
    assert abs(inverse - (G1 - 2 * G2 + 6 * G2 * weights[axis])) < 1e-3
    masses.append(1 / inverse)
m_plane, m_light = masses
m_heavy = 1 / (G1 - 2 * G2)


def inside(z, low, high):
    w = ((z > low) & (z < high)).astype(float)
    w[np.isclose(z, low) | np.isclose(z, high)] = 0.5
    return w


def solve(V, mass, h, count=None):
    hop = K / mass / h**2
    off = np.full(len(V) - 1, -hop)
    if count is None:
        return eigh_tridiagonal(2 * hop + V, off)
    return eigh_tridiagonal(2 * hop + V, off, select="i",
                            select_range=(0, count - 1))


def embedded(V0, width, side, mass, h, count=None):
    n = round((2 * side + width) / h) - 1
    z = h * np.arange(1, n + 1)
    layer = inside(z, side, side + width)
    energy, psi = solve(V0 * layer, mass, h, count)
    return z, layer, energy, psi


# Electron well: numerical levels against the matching condition
e_levels = embedded(-dEc, WIDTH, 40, M_E, 0.05, 8)[2]
R = WIDTH / 2 * np.sqrt(M_E * dEc / K)
x0 = brentq(lambda x: np.cos(x) - x / R, 1e-9, min(np.pi / 2, R))
e_match = K / M_E * (2 * x0 / WIDTH)**2
e_ground = e_levels[0] + dEc
n_bound = int((e_levels < 0).sum())
assert abs(e_ground - e_match) < 1e-4
assert n_bound == int(2 * R / np.pi) + 1
e_mesh = embedded(-dEc, WIDTH, 40, M_E, 0.025, 1)[2][0] - e_levels[0]
e_wide = embedded(-dEc, WIDTH, 80, M_E, 0.05, 1)[2][0]
assert abs(e_wide - e_levels[0]) < 1e-8

# Even a hundred times shallower electron well binds
shallow = dEc / 100
trial = minimize_scalar(
    lambda q: K / M_E * q**2 - shallow * (1 - np.exp(-q * WIDTH)),
    bounds=(1e-5, 1), method="bounded")
e_shallow = embedded(-shallow, WIDTH, 80, M_E, 0.1, 1)[2][0]
assert trial.fun < 0 and e_shallow < trial.fun + 1e-7

# The lowest hole level belongs to the continuum: it follows the box
# (one light-hole band, with the strained-Si mass used in the SiGe too)
h40 = embedded(dEv, WIDTH, 40, m_light, 0.1, 1)[2][0]
h80 = embedded(dEv, WIDTH, 80, m_light, 0.1, 1)[2][0]
assert h80 > 0 and 3.5 < h40 / h80 < 4.05


def density_ratio(V0, width, mass, centre=False):
    z, layer, energy, psi = embedded(V0, width, 30, mass, 0.1)
    density = psi**2 @ np.exp(-(energy - energy[0]) / KT)
    far = density[np.argmin(abs(z - 15))]
    if centre:
        return density[np.argmin(abs(z - 30 - width / 2))] / far
    return (density * layer).sum() / layer.sum() / far


boltzmann = np.exp(-dEv / KT)
thick_ratio = density_ratio(dEv, 30, m_light, centre=True)
assert abs(thick_ratio / boltzmann - 1) < 0.01
hole_ratio = density_ratio(dEv, WIDTH, m_light)
electron_ratio = density_ratio(-dEc, WIDTH, M_E)
assert hole_ratio < 1 < electron_ratio


# Si cap beneath an impenetrable oxide, in a uniform gate field
def cap_states(F, barrier, mass, h=0.05, box=60, count=1):
    n = round((WIDTH + box) / h) - 1
    z = h * np.arange(1, n + 1)
    cap = inside(z, -1, WIDTH)
    energy, psi = solve(F * z + barrier * cap, mass, h, count)
    return energy, cap @ psi**2


F_level = dEv / WIDTH


def takeover(mass, h=0.05, box=60):
    return brentq(
        lambda F: cap_states(F, dEv, mass, h, box)[1][0] - 0.5,
        0.3 * F_level, 4 * F_level, xtol=1e-10)


def soft_wall_field(mass):
    return dEv / (WIDTH - np.sqrt(K / (mass * dEv)))


F_half = takeover(m_light)
F_ten, F_hundred = takeover(10 * m_light), takeover(100 * m_light)
assert F_half > F_ten > F_hundred > F_level
assert abs(F_hundred / soft_wall_field(100 * m_light) - 1) < 0.005
mesh_shift = takeover(m_light, h=0.025) - F_half
box_shift = takeover(m_light, box=90) - F_half
assert abs(mesh_shift / F_half) < 0.005 and abs(box_shift / F_half) < 1e-4
F_lightest, F_heaviest = takeover(m_light / 1.5), takeover(m_light * 1.5)


def thermal_cap_share(F):
    """Both hole ladders, with equal in-plane densities of states."""
    e1, p1 = cap_states(F, dEv, m_light, count=40)
    e2, p2 = cap_states(F, dEv_heavy, m_heavy, count=40)
    energy, part = np.concatenate((e1, e2)), np.concatenate((p1, p2))
    weight = np.exp(-(energy - energy.min()) / KT)
    return (weight * part).sum() / weight.sum()


fields = (0.05, 0.10, 0.20, 0.40)
shares = [thermal_cap_share(F / 10) for F in fields]
assert np.all(np.diff(shares) > 0) and shares[0] < 0.5 < shares[-1]
E_heavy = cap_states(F_half, dEv_heavy, m_heavy)[0][0]
E_light = cap_states(F_half, dEv, m_light)[0][0]
sheet = EPS_R * const.epsilon_0 * F_half * 1e9 / const.e * 1e-4
fermi = sheet * 1e-14 / (m_plane / (2 * np.pi * K))
OXIDE_BARRIER, OXIDE_MASS = 4.5, 0.4
oxide_depth = np.sqrt(K / (OXIDE_MASS * OXIDE_BARRIER))

print(f"Ge fraction {Y:.2f}; Si width {WIDTH:.1f} nm; T 300 K")
print(f"lattice Si, SiGe: {lattice(0):.4f}, {lattice(Y):.4f} nm")
print(f"C11, C12: {C11:.0f}, {C12:.0f} GPa")
print(f"Xi_u, a_gap, b: {XI_U}, {A_GAP}, {B} eV")
print(f"average offset slope s: {SLOPE} eV per unit Ge fraction")
print(f"spin-orbit Si, SiGe: {so:.4f}, {spin_orbit(Y):.4f} eV")
print(f"unstrained gaps Si, SiGe: {gap(0):.3f}, {gap(Y):.3f} eV")
print(f"Luttinger gamma1, gamma2: {G1}, {G2}")
print(f"strain in plane, normal: {100*e_par:.3f}, {100*e_perp:.3f} %")
print(f"D: {2*B*(e_perp-e_par):.4f} eV")
print(f"average valence energy of Si: {-SLOPE*Y:.4f} eV")
print(f"Si LH, HH edges: {val_si[0]:.4f}, {val_si[1]:.4f} eV")
print(f"SiGe valence edge: {val_ge[0]:.4f} eV")
print(f"Si Delta2, Delta4: {valley_si[2]:.4f}, {valley_si[0]:.4f} eV")
print(f"SiGe conduction edge: {valley_ge[2]:.4f} eV")
print(f"electron well depth: {dEc:.4f} eV")
print(f"Delta4 barrier: {valley_si[0]-valley_ge[0]:.4f} eV")
print(f"hole barrier, LH and HH: {dEv:.4f}, {dEv_heavy:.4f} eV")
print(f"gaps Si, SiGe, across: {gap_si:.3f}, {gap_ge:.3f}, {gap_cross:.3f} eV")
for y in (0.1, 0.2, 0.3, 0.4):
    print(f"hole barrier at Ge fraction {y:.1f}: {hole_barrier(y):.4f} eV")
print(f"barrier vanishes at b = {b_flip:.2f} eV (s fixed)")
print(f"barrier vanishes at s = {slope_flip:.3f} eV (b fixed)")
print(f"control, SiGe on Si, hole well: {control_well:.4f} eV")
print(f"electron mass along z: {M_E:.2f} m_e")
print(f"LH mass z, in plane: {m_light:.3f}, {m_plane:.3f} m_e")
print(f"HH mass z: {m_heavy:.3f} m_e")
print(f"electron ground above well bottom: {e_ground:.5f} eV")
print(f"same from matching condition: {e_match:.5f} eV")
print(f"bound electron levels: {n_bound}")
print(f"electron level mesh shift: {e_mesh:.1e} eV")
print(f"well/100: numerical level {e_shallow:.3e} eV")
print(f"well/100: trial energy {trial.fun:.3e} eV")
print(f"hole level, sides 40 and 80 nm: {h40:.3e}, {h80:.3e} eV")
print(f"kT: {KT:.5f} eV; Boltzmann light-hole ratio: {boltzmann:.4f}")
print(f"thick-layer light-hole density ratio: {thick_ratio:.4f}")
print(f"6 nm layer light-hole density ratio: {hole_ratio:.4f}")
print(f"6 nm electron ratio per Delta2 valley: {electron_ratio:.1f}")
print(f"level-minima field: {10*F_level:.4f} MV/cm")
print(f"soft-wall estimate: {10*soft_wall_field(m_light):.4f} MV/cm")
print(f"one-band LH takeover field: {10*F_half:.4f} MV/cm = {F_half/10:.5f} eV/angstrom")
print(f"takeover, mass x10, x100: {10*F_ten:.4f}, {10*F_hundred:.4f} MV/cm")
print(f"soft wall, mass x100: {10*soft_wall_field(100*m_light):.4f} MV/cm")
print(f"mesh, box shifts: {10*mesh_shift:.1e}, {10*box_shift:.1e} MV/cm")
print(f"mass /1.5, x1.5: {10*F_lightest:.4f}, {10*F_heaviest:.4f} MV/cm")
for field, share in zip(fields, shares):
    print(f"thermal cap share at {field:.2f} MV/cm: {share:.3f}")
print(f"HH minus LH ground at takeover: {E_heavy-E_light:.4f} eV")
print(f"sheet density equal to eps*F: {sheet:.2e} cm^-2")
print(f"one-subband Fermi energy at it: {fermi:.4f} eV")
print(f"oxide barrier, mass: {OXIDE_BARRIER} eV, {OXIDE_MASS} m_e")
print(f"hole penetration into oxide: {oxide_depth:.3f} nm")
print("done: every assertion held")
```

Output:

```
Ge fraction 0.30; Si width 6.0 nm; T 300 K
lattice Si, SiGe: 0.5431, 0.5499 nm
C11, C12: 166, 64 GPa
Xi_u, a_gap, b: 9.2, 1.7, -2.1 eV
average offset slope s: 0.45 eV per unit Ge fraction
spin-orbit Si, SiGe: 0.0440, 0.1178 eV
unstrained gaps Si, SiGe: 1.120, 1.009 eV
Luttinger gamma1, gamma2: 4.3, 0.35
strain in plane, normal: 1.254, -0.967 %
D: 0.0933 eV
average valence energy of Si: -0.1350 eV
Si LH, HH edges: -0.0390, -0.1670 eV
SiGe valence edge: 0.0393 eV
Si Delta2, Delta4: 0.8897, 1.0940 eV
SiGe conduction edge: 1.0483 eV
electron well depth: 0.1586 eV
Delta4 barrier: 0.0457 eV
hole barrier, LH and HH: 0.0783, 0.2062 eV
gaps Si, SiGe, across: 0.929, 1.009, 0.850 eV
hole barrier at Ge fraction 0.1: 0.0304 eV
hole barrier at Ge fraction 0.2: 0.0550 eV
hole barrier at Ge fraction 0.3: 0.0783 eV
hole barrier at Ge fraction 0.4: 0.1010 eV
barrier vanishes at b = -3.89 eV (s fixed)
barrier vanishes at s = 0.189 eV (b fixed)
control, SiGe on Si, hole well: 0.2057 eV
electron mass along z: 0.92 m_e
LH mass z, in plane: 0.177, 0.276 m_e
HH mass z: 0.278 m_e
electron ground above well bottom: 0.00827 eV
same from matching condition: 0.00827 eV
bound electron levels: 4
electron level mesh shift: -1.9e-06 eV
well/100: numerical level -3.805e-04 eV
well/100: trial energy -3.419e-04 eV
hole level, sides 40 and 80 nm: 1.221e-03, 3.187e-04 eV
kT: 0.02585 eV; Boltzmann light-hole ratio: 0.0485
thick-layer light-hole density ratio: 0.0485
6 nm layer light-hole density ratio: 0.1321
6 nm electron ratio per Delta2 valley: 364.1
level-minima field: 0.1304 MV/cm
soft-wall estimate: 0.1803 MV/cm
one-band LH takeover field: 0.1702 MV/cm = 0.00170 eV/angstrom
takeover, mass x10, x100: 0.1444, 0.1343 MV/cm
soft wall, mass x100: 0.1341 MV/cm
mesh, box shifts: 6.2e-06, 2.1e-15 MV/cm
mass /1.5, x1.5: 0.1824, 0.1632 MV/cm
thermal cap share at 0.05 MV/cm: 0.053
thermal cap share at 0.10 MV/cm: 0.140
thermal cap share at 0.20 MV/cm: 0.455
thermal cap share at 0.40 MV/cm: 0.943
HH minus LH ground at takeover: 0.0137 eV
sheet density equal to eps*F: 1.10e+12 cm^-2
one-subband Fermi energy at it: 0.0095 eV
oxide barrier, mass: 4.5 eV, 0.4 m_e
hole penetration into oxide: 0.145 nm
done: every assertion held
```
